# Second-Harmonic Electron-Energy Modulation at 13.56 MHz under Linear Relaxation: a program that tests the result

```python
"""Suppression of the second-harmonic modulation of mean electron energy.

Result under test: for d(eps)/dt = H(t) - nu*(eps - eps_gas), with H driven
by a field E0*cos(omega*t), the amplitude at 2*omega divided by its
quasistatic value is R = 1/sqrt(1 + (2*omega/nu)**2).
eps: mean electron energy; H: collisional heating per electron;
nu: energy relaxation rate; nu_m: momentum collision rate.
Internally energies are in eV and time is measured in units of 1/nu.
Parameters are rough values for a nitrogen rf plasma near 1 Torr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gammaincc

frequency = 13.56e6
nu = 1.0e7
nu_m = 3.0e9
field = 700.0
gas_temperature = 300.0
pressure_torr = 1.0
gap = 0.03
threshold = 9.0

omega = 2 * np.pi * frequency
w = omega / nu
r = 2 * w
charge_to_mass = const.e / const.m_e
gas_energy = 1.5 * const.k * gas_temperature / const.e
# Time-averaged heating divided by nu, without and with electron inertia
heat_local = charge_to_mass * field**2 / (2 * nu_m * nu)
excess = heat_local / (1 + (omega / nu_m)**2)
mean_energy = gas_energy + excess
suppression = 1 / np.sqrt(1 + r**2)
lag = np.degrees(np.arctan(r))
swing = excess * suppression


def harmonic(signal, k):
    """Complex amplitude of harmonic k over one uniformly sampled period."""
    return 2 * np.fft.fft(signal)[k] / len(signal)


def run_fluid(w_drive, dc=0.0):
    """Integrate momentum and thermal energy; return one settled period."""
    period = 2 * np.pi / w_drive
    start = np.ceil(25 / period) * period
    times = start + period * np.arange(512) / 512

    def rhs(t, y):
        drift, thermal = y
        force = dc + np.cos(w_drive * t)
        return [nu_m / nu * (force - drift),
                2 * heat_local * drift**2 - thermal]

    sol = solve_ivp(rhs, (0, times[-1]), [1 + dc, heat_local],
                    method="LSODA", t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return times, sol.y[0], sol.y[1]


# Suppression measured as fast response over very slow response
times, drift, thermal = run_fluid(w)
_, _, thermal_slow = run_fluid(0.005)
thermal2 = harmonic(thermal, 2)
heat2 = harmonic(2 * heat_local * drift**2, 2)
ratio_fluid = abs(thermal2) / abs(harmonic(thermal_slow, 2))
lag_fluid = -np.degrees(np.angle(thermal2 / heat2))
heating_lag = -np.degrees(np.angle(heat2))
# Inertia lowers the fast heating by about (omega/nu_m)**2, below 0.1 percent
assert abs(ratio_fluid / suppression - 1) < 2e-3
assert abs(lag_fluid - lag) < 0.05
assert abs(heating_lag - 2 * np.degrees(np.arctan(omega / nu_m))) < 0.01
assert abs(np.mean(thermal) / excess - 1) < 1e-4
assert abs(abs(heat2) / excess - 1) < 1e-4
assert abs(harmonic(thermal, 1)) < 1e-4 * abs(thermal2)

# Total energy includes drift energy and must balance the work of the field
drift_peak = heat_local * nu / nu_m
total2 = harmonic(thermal + drift_peak * drift**2, 2)
work2 = harmonic(2 * heat_local * np.cos(w * times) * drift, 2)
assert abs(1j * r * total2 - (work2 - thermal2)) < 1e-3 * abs(work2)

# A dc field creates a response at the drive frequency
dc_ratio = 0.2
_, _, thermal_dc = run_fluid(w, dc_ratio)
dc_measured = abs(harmonic(thermal_dc, 1)) / abs(harmonic(thermal_dc, 2))
dc_formula = 4 * dc_ratio * np.sqrt((1 + 4 * w**2) / (1 + w**2))
assert abs(dc_measured / dc_formula - 1) < 2e-3


def run_distribution():
    """Evolve the isotropic distribution in speed v, with energy = v**2."""
    n, dv, steps = 500, 0.01, 80
    edges = dv * np.arange(n + 1)
    volume = np.diff(edges**3) / 3
    energy_weight = np.diff(edges**5) / 5
    centre = edges[:-1] + dv / 2
    face = edges[1:-1]
    f = np.exp(-centre**2 / (2 * mean_energy / 3))
    f /= np.sum(f * volume)
    period = 2 * np.pi / r
    dt = period / steps
    cycles = int(np.ceil(12 / period)) + 1
    means, tails = [], []
    for j in range(cycles * steps):
        heating = excess * (1 + np.cos(r * (j + 0.5) * dt))
        diffusion = (gas_energy + heating) / 6
        right = face**2 * (diffusion / dv + face / 4)
        left = face**2 * (-diffusion / dv + face / 4)
        diag = np.zeros(n)
        diag[:-1] += left / volume[:-1]
        diag[1:] -= right / volume[1:]
        upper = right / volume[:-1]
        lower = -left / volume[1:]
        rate = diag * f
        rate[:-1] += upper * f[1:]
        rate[1:] += lower * f[:-1]
        bands = np.zeros((3, n))
        bands[0, 1:] = -dt / 2 * upper
        bands[1] = 1 - dt / 2 * diag
        bands[2, :-1] = -dt / 2 * lower
        f = solve_banded((1, 1), bands, f + dt / 2 * rate)
        if j >= (cycles - 1) * steps:
            means.append(np.sum(f * energy_weight))
            tails.append(np.sum((f * volume)[centre**2 > threshold]))
    assert abs(np.sum(f * volume) - 1) < 1e-8
    return np.array(means), np.array(tails)


means, tails = run_distribution()
swing_kinetic = abs(harmonic(means, 1))
# Finite speed and time steps limit agreement to a few parts per thousand
assert abs(np.mean(means) / mean_energy - 1) < 2e-3
assert abs(swing_kinetic / swing - 1) < 5e-3


def maxwell_tail(energy):
    return gammaincc(1.5, threshold / (2 * energy / 3))


tail_high = maxwell_tail(mean_energy + swing)
tail_low = maxwell_tail(mean_energy - swing)
tail_ratio = tail_high / tail_low
tail_ratio_kinetic = tails.max() / tails.min()
assert abs(tail_ratio_kinetic / tail_ratio - 1) < 0.02

# Loss rate proportional to excess energy: total loss is quadratic
period2 = 2 * np.pi / r
start = np.ceil(25 / period2) * period2
sample = start + period2 * np.arange(256) / 256
sol = solve_ivp(lambda t, x: 1 + np.cos(r * t) - x**2, (0, sample[-1]),
                [1.0], t_eval=sample, rtol=1e-8, atol=1e-10)
assert sol.success
nonlinear_swing = abs(harmonic(sol.y[0], 1))
quasi_nonlinear = quad(lambda a: np.sqrt(1 + np.cos(a)) * np.cos(a),
                       0, np.pi)[0] * 2 / np.pi
nonlinear_ratio = nonlinear_swing / quasi_nonlinear
assert abs(quasi_nonlinear - 4 * np.sqrt(2) / (3 * np.pi)) < 1e-7
# Linearization about the mean has rate 2*nu; second-order terms are small
assert abs(nonlinear_swing * np.sqrt(4 + r**2) - 1) < 0.01

# Heat conduction: fourth speed moment of a Maxwellian fixes diffusivity
top = quad(lambda v: v**6 * np.exp(-v**2 / 2), 0, np.inf)[0]
bottom = quad(lambda v: v**2 * np.exp(-v**2 / 2), 0, np.inf)[0]
fourth_moment = top / bottom
assert abs(fourth_moment - 15) < 1e-6
electron_kT = 2 * mean_energy / 3
particle_diffusivity = electron_kT * charge_to_mass / nu_m
heat_diffusivity = fourth_moment / 9 * particle_diffusivity
wall_rate = heat_diffusivity * (np.pi / gap)**2
wall_ratio = 1 / np.sqrt(1 + (2 * omega / (nu + wall_rate))**2)
gas_density = pressure_torr * const.torr / (const.k * gas_temperature)
reduced_field = field / np.sqrt(2) / gas_density / 1e-21


def ratio_at(rate):
    return 1 / np.sqrt(1 + (2 * omega / rate)**2)


print(f"drive frequency: {frequency/1e6:.2f} MHz")
print(f"energy relaxation rate nu: {nu:.1e} s^-1")
print(f"momentum collision rate nu_m: {nu_m:.1e} s^-1")
print(f"field amplitude: {field/100:.1f} V/cm")
print(f"gas pressure: {pressure_torr:.1f} Torr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"electrode gap: {gap*100:.1f} cm")
print(f"rms reduced field: {reduced_field:.1f} Td")
print(f"omega: {omega:.4e} s^-1")
print(f"2*omega: {2*omega:.4e} s^-1")
print(f"2*omega/nu: {r:.3f} (dimensionless)")
print(f"omega/nu_m: {omega/nu_m:.4f} (dimensionless)")
print(f"suppression ratio R, formula: {suppression:.5f} (dimensionless)")
print(f"suppression ratio R, integration: {ratio_fluid:.5f} (dimensionless)")
print(f"suppression factor 1/R: {1/suppression:.2f} (dimensionless)")
print(f"high-frequency estimate nu/(2 omega): {1/r:.5f} (dimensionless)")
print(f"ratio if omega is wrongly used: {1/np.sqrt(1+w*w):.4f} (dimensionless)")
print(f"energy lag behind heating, formula: {lag:.2f} deg")
print(f"energy lag behind heating, integration: {lag_fluid:.2f} deg")
print(f"heating lag behind field squared: {heating_lag:.2f} deg")
print(f"gas mean energy: {gas_energy:.4f} eV")
print(f"mean heating per electron: {excess*nu:.3e} eV/s")
print(f"mean excess energy: {excess:.4f} eV")
print(f"mean electron energy: {mean_energy:.4f} eV")
print(f"electron kT: {electron_kT:.4f} eV")
print(f"quasistatic 2-omega amplitude: {excess:.4f} eV")
print(f"actual 2-omega amplitude, formula: {swing:.4f} eV")
print(f"actual amplitude, distribution: {swing_kinetic:.4f} eV")
print(f"amplitude / mean energy: {100*swing/mean_energy:.2f} percent")
print(f"tail threshold: {threshold:.1f} eV")
print(f"tail fraction at energy maximum: {tail_high:.3e} (dimensionless)")
print(f"tail fraction at energy minimum: {tail_low:.3e} (dimensionless)")
print(f"tail max/min, Maxwellian: {tail_ratio:.3f} (dimensionless)")
print(f"tail max/min, distribution: {tail_ratio_kinetic:.3f} (dimensionless)")
print(f"R for nu = 5e6 s^-1: {ratio_at(nu/2):.4f} (dimensionless)")
print(f"R for nu = 2e7 s^-1: {ratio_at(2*nu):.4f} (dimensionless)")
print(f"peak drift energy: {1000*drift_peak:.2f} meV")
print(f"total-energy 2-omega amplitude: {abs(total2):.4f} eV")
print(f"dc field / rf amplitude in dc test: {dc_ratio:.2f} (dimensionless)")
print(f"omega/2-omega response, dc test: {dc_measured:.3f} (dimensionless)")
print(f"nonlinear-loss actual amplitude: {nonlinear_swing*excess:.4f} eV")
print(f"nonlinear-loss quasistatic: {quasi_nonlinear*excess:.4f} eV")
print(f"nonlinear-loss suppression: {nonlinear_ratio:.4f} (dimensionless)")
print(f"electron heat diffusivity: {heat_diffusivity*1e4:.3e} cm2/s")
print(f"wall conduction rate: {wall_rate:.3e} s^-1")
print(f"R, lowest diffusion mode only, fixed-temperature walls: {wall_ratio:.4f} (dimensionless)")
print("all tests passed")
```

Printed output:

```
drive frequency: 13.56 MHz
energy relaxation rate nu: 1.0e+07 s^-1
momentum collision rate nu_m: 3.0e+09 s^-1
field amplitude: 7.0 V/cm
gas pressure: 1.0 Torr
gas temperature: 300 K
electrode gap: 3.0 cm
rms reduced field: 15.4 Td
omega: 8.5200e+07 s^-1
2*omega: 1.7040e+08 s^-1
2*omega/nu: 17.040 (dimensionless)
omega/nu_m: 0.0284 (dimensionless)
suppression ratio R, formula: 0.05858 (dimensionless)
suppression ratio R, integration: 0.05854 (dimensionless)
suppression factor 1/R: 17.07 (dimensionless)
high-frequency estimate nu/(2 omega): 0.05869 (dimensionless)
ratio if omega is wrongly used: 0.1166 (dimensionless)
energy lag behind heating, formula: 86.64 deg
energy lag behind heating, integration: 86.64 deg
heating lag behind field squared: 3.25 deg
gas mean energy: 0.0388 eV
mean heating per electron: 1.435e+07 eV/s
mean excess energy: 1.4352 eV
mean electron energy: 1.4740 eV
electron kT: 0.9827 eV
quasistatic 2-omega amplitude: 1.4352 eV
actual 2-omega amplitude, formula: 0.0841 eV
actual amplitude, distribution: 0.0841 eV
amplitude / mean energy: 5.70 percent
tail threshold: 9.0 eV
tail fraction at energy maximum: 6.047e-04 (dimensionless)
tail fraction at energy minimum: 2.232e-04 (dimensionless)
tail max/min, Maxwellian: 2.709 (dimensionless)
tail max/min, distribution: 2.712 (dimensionless)
R for nu = 5e6 s^-1: 0.0293 (dimensionless)
R for nu = 2e7 s^-1: 0.1166 (dimensionless)
peak drift energy: 4.79 meV
total-energy 2-omega amplitude: 0.0843 eV
dc field / rf amplitude in dc test: 0.20 (dimensionless)
omega/2-omega response, dc test: 1.592 (dimensionless)
nonlinear-loss actual amplitude: 0.0837 eV
nonlinear-loss quasistatic: 0.8614 eV
nonlinear-loss suppression: 0.0971 (dimensionless)
electron heat diffusivity: 9.602e+05 cm2/s
wall conduction rate: 1.053e+06 s^-1
R, lowest diffusion mode only, fixed-temperature walls: 0.0647 (dimensionless)
all tests passed
```
